**Wafer floating potential and gate-charging polarity**

For uniform ion flux and electron temperature \(T_e\) (in volts), the program tests \(V_w=V^*-\Lambda T_e\), where \(V^*=-T_e\ln\langle e^{-V_p/T_e}\rangle\). Here \(V_w\) is the wafer potential, \(V_p\) the local plasma potential, \(\Lambda\) the logarithm of the electron-saturation to ion current ratio, and the brackets an average over collecting area. It asserts agreement with a numerical current balance that allows electron saturation, and asserts that the formula fails for a small, deep potential well. Further assertions compare the gate-charging law with time integration, the rf result with direct phase averages, and the tunnelling law with numerical barrier and energy integrals. For the argon example, \(V^*=18.61\) V and \(V_w=4.57\) V, and 35% of the wafer charges negative. Open-circuit gate voltages at the two ends are 7.39 and −4.61 V; tunnelling lowers the positive one to about 6.0 V. The output also gives rough sizes for neglected effects, including electron shading, a nonuniform electron temperature and wafer resistance. The shading shift assumes trench walls held at the floor's potential. The 16 V resistive drop at 10 Ω cm is only the product of the sheet resistance and the total current of a perfectly conducting wafer. Spreading that same current over the disc gives about 12 V, and when the resistance is allowed to reduce the current, the drop is about 6 V.

## Verification by program

```python
"""
Result under test: a conducting wafer under uniform ion flux and electron
temperature Te (volts), but nonuniform plasma potential Vp, floats at
    Vw = Vstar - Lam*Te,  Vstar = -Te*ln(area average of exp(-Vp/Te)),
where Lam = ln(electron saturation current / ion current).
A small gate on oxide charges positive where Vp > Vstar and negative where
Vp < Vstar; without leakage its voltage relative to the wafer is Vp - Vstar.
The example has Vp = V0 + tilt*x/R on a disc of radius R.
SI units are used internally, except that Te is in volts.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import i0, i1

e, me, hbar, eps0 = sc.e, sc.m_e, sc.hbar, sc.epsilon_0
M = 39.948 * sc.atomic_mass


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# Rough typical inputs for a magnetically enhanced argon etcher.
Te, Ji, V0, tilt, R = 3.0, 10.0, 20.0, 6.0, 0.100
tox, antenna, eps_ox = 5e-9, 1000.0, 3.9
Lam = 0.5 * np.log(M / (2 * np.pi * me))
uB = np.sqrt(e * Te / M)
ns = Ji / (e * uB)

# Smooth quadrature on the unit disc: u is radius squared.
gu, gw = np.polynomial.legendre.leggauss(60)
angle = 2 * np.pi * (np.arange(128) + 0.5) / 128
radius = np.sqrt((gu + 1) / 2)
X = radius[:, None] * np.cos(angle)
Y = radius[:, None] * np.sin(angle)
W = np.repeat((gw / 2)[:, None] / 128, 128, axis=1)


def average(f):
    return np.sum(W * f)


def soft_average(vp):
    return -Te * np.log(average(np.exp(-vp / Te)))


def floating_root(vp, temp=Te, density=1.0, weights=W):
    """Zero of total current, with electron saturation included."""
    def total(vw):
        barrier = np.maximum(vp - vw, 0.0)
        net = density * (1 - np.exp(Lam - barrier / temp))
        return np.sum(weights * net)
    return brentq(total, -300, np.max(vp) + 1, xtol=1e-11)


# Electron current from the velocity distribution.
for barrier in (0.0, 4.0, 14.0):
    vth = np.sqrt(e * Te / me)
    low = np.sqrt(2 * barrier / Te)
    flux = quad(lambda v: v * np.exp(-v*v/2) / np.sqrt(2*np.pi),
                low, low + 12, epsabs=1e-13)[0]
    direct = e * ns * vth * flux
    assert np.isclose(direct, Ji*np.exp(Lam-barrier/Te), rtol=1e-7)

# Wafer balance for a skewed profile and for the example.
skew = V0 + 4 * X + 3 * X**2 - 2 * Y
vp = V0 + tilt * X
for profile in (skew, vp):
    vs = soft_average(profile)
    assert abs(floating_root(profile) - (vs - Lam * Te)) < 1e-8
    assert profile.min() < vs < average(profile)
s = tilt / Te
Vstar = V0 - Te * np.log(2 * i1(s) / s)
Vw = floating_root(vp)
assert abs(Vw + Lam * Te - Vstar) < 1e-8
assert Vstar - (V0 - tilt) < Lam * Te

# The remainder after mean and variance must be of third order.
errors = []
for scale in (0.2, 0.1):
    p = scale * (X + 0.8 * X**2)
    mean = average(p)
    approx = mean - average((p - mean)**2) / (2 * Te)
    errors.append(abs(soft_average(p) - approx))
assert 6.5 < errors[0] / errors[1] < 9.5

# A deep, narrow well must break the unsaturated formula.
well = np.array([20.0, -10.0])
share = np.array([0.999, 0.001])
well_star = -Te * np.log(np.sum(share * np.exp(-well / Te)))
assert well_star - well.min() > Lam * Te
assert abs(floating_root(well, weights=share)
           - (well_star - Lam * Te)) > 3.0

# Polarity, including a site below the mean that charges positive.
chord = (Vstar - V0) / tilt


def local_current(x):
    return Ji * (1 - np.exp(Lam + (Vw - V0 - tilt * x) / Te))


assert local_current(chord - 0.05) < 0
assert local_current(chord + 0.05) > 0
assert chord < -0.1 and local_current(-0.1) > 0
fu = (np.arange(500) + 0.5) / 500
ft = 2 * np.pi * (np.arange(1000) + 0.5) / 1000
fx = np.sqrt(fu)[:, None] * np.cos(ft)
c = -chord
negative_area = (np.arccos(c) - c * np.sqrt(1 - c*c)) / np.pi
assert abs(np.mean(fx < chord) - negative_area) < 2e-3
fine_current = local_current(fx)
Ipos = np.pi * R**2 * np.mean(np.maximum(fine_current, 0))
Ineg = np.pi * R**2 * np.mean(np.minimum(fine_current, 0))
assert abs(Ipos + Ineg) < 1e-4 * Ipos

# Charging without leakage, with time measured in tau.
Cox = eps_ox * eps0 / tox
tau = Cox * Te / (antenna * Ji)
ends = {"positive": V0 + tilt - Vstar, "negative": V0 - tilt - Vstar}
half_time = {}
for name, delta in ends.items():
    x = 1 if name == "positive" else -1

    def charge_rate(t, v):
        return Te * (1-np.exp(Lam+(Vw+v-V0-tilt*x)/Te))

    sol = solve_ivp(charge_rate, (0, 30), [0], method="LSODA",
                    t_eval=[0.5, 2, 30], rtol=1e-9, atol=1e-10)
    formula = delta - Te*np.log(1+np.expm1(delta/Te)*np.exp(-sol.t))
    assert np.allclose(sol.y[0], formula, atol=2e-6)
    assert abs(sol.y[0, -1] - delta) < 1e-5
    half_time[name] = tau*np.log(np.expm1(delta/Te)
                                 / np.expm1(delta/(2*Te)))

# Tunnelling through a triangular oxide barrier.
phi, mox = 3.1 * e, 0.42 * me


def fn_current(field):
    F = np.maximum(np.abs(field), 1.0)
    slope = 4 * np.sqrt(2*mox) * phi**1.5 / (3*hbar*e)
    front = e**3 * me / (16*np.pi**2*hbar*mox*phi)
    return front * F**2 * np.exp(-slope / F)


gx, gxw = np.polynomial.legendre.leggauss(200)


def numerical_tunnel(field, temperature):
    """Integrate barrier action and thermal supply directly."""
    depth = np.linspace(-1.0, 2.0, 3001) * e
    height = phi + depth
    length = height / (e * field)
    position = length[:, None] * (gx + 1) / 2
    momentum = np.sqrt(2*mox*(height[:, None]-e*field*position))
    action = np.sum(momentum * gxw, axis=1) * length / 2
    kt = sc.k * temperature
    supply = kt * np.logaddexp(0, depth / kt)
    integral = np.trapezoid(supply*np.exp(-2*action/hbar), depth) \
        if hasattr(np, "trapezoid") else \
        np.trapz(supply*np.exp(-2*action/hbar), depth)
    return e * me * integral / (2*np.pi**2*hbar**3)


# The closed law linearizes the action in energy, hence 6 percent.
assert abs(numerical_tunnel(1e9, 5) / fn_current(1e9) - 1) < 0.06


def clamped_voltage(delta, ratio):
    def balance(v):
        plasma = ratio * Ji * (1 - np.exp((v-delta)/Te))
        return plasma - np.sign(v) * fn_current(v/tox)
    bounds = (0.01, delta) if delta > 0 else (delta, -0.01)
    return brentq(balance, *bounds, xtol=1e-12)


clamped = {}
for name, delta in ends.items():
    clamped[name] = clamped_voltage(delta, antenna)

    def leaky_rate(t, v):
        leak = np.sign(v) * fn_current(v/tox) / (antenna*Ji)
        return Te * (1 - np.exp((v-delta)/Te) - leak)

    sol = solve_ivp(leaky_rate, (0, 60), [0], method="LSODA",
                    rtol=1e-8, atol=1e-9)
    assert abs(sol.y[0, -1] - clamped[name]) < 1e-5
    assert abs(clamped[name]) > phi / e
single = clamped_voltage(ends["positive"], 1.0)
assert single > phi / e
gate_J = fn_current(clamped["positive"] / tox)
thermal_ratio = numerical_tunnel(clamped["positive"]/tox, 300) / gate_J

# Rf wafer voltage, averaged directly over phase and area.
V1, frequency = 50.0, 13.56e6
wave = V1 * np.sin(2*np.pi*(np.arange(400)+0.5)/400)


def rf_electrons(vdc, potential):
    return np.mean([np.exp(Lam-np.maximum(potential-vdc-w, 0)/Te)
                    for w in wave], axis=0)


Vdc = brentq(lambda v: 1-average(rf_electrons(v, vp)), -100, 10)
assert abs(Vdc - (Vw - Te*np.log(i0(V1/Te)))) < 1e-7
for x in (-0.5, 0.0, 0.7):
    direct = Ji * (1-rf_electrons(Vdc, V0+tilt*x))
    assert abs(direct-local_current(x)) < 1e-6
rf_margin = V0 - tilt - Vdc - V1
assert rf_margin > 0

# Electron shading at the centre of a long trench's floor.
# Equal areas on the projected unit disc have equal Maxwellian flux.
aspect = 1.0
fz = np.sqrt(1 - fu)[:, None]
visible = np.mean(np.abs(fx) < fz / (2*aspect))
shade = 1 / np.sqrt(1 + 4*aspect**2)
assert abs(visible - shade) < 2e-3

# Nonuniform temperature and density, each tilted by 10 percent.
hot = Te * (1 + 0.1*X)
Vw_hot = floating_root(vp, temp=hot)
hot_plus = V0 + tilt - Lam*Te*1.1 - Vw_hot
hot_minus = V0 - tilt - Lam*Te*0.9 - Vw_hot
Vw_dense = floating_root(vp, density=1+0.1*X)

# Other sizes: sheath, magnetic orbit, ripple, silicon and resistance.
debye = np.sqrt(eps0*Te/(e*ns))


def sheath_width(drop):
    return np.sqrt(2)/3 * debye * (2*drop/Te)**0.75


B = 5e-3
orbit = me*np.sqrt(8*e*Te/(np.pi*me))/(e*B)
ripple = V1*antenna*eps0/sheath_width(V0-Vdc-V1)/Cox
pulse = antenna*Ji/(frequency*Cox)
fermi = sc.k*300/e*np.log(1e17/1e10)
sheet = 1e-4 / 725e-6

print("Inputs (rough typical values)")
show("Electron temperature", Te, "eV")
show("Ion current density", Ji/10, "mA/cm2")
show("Plasma potential at centre", V0, "V")
show("Potential tilt, centre to edge", tilt, "V")
show("Wafer radius", R*1e3, "mm")
show("Oxide thickness", tox*1e9, "nm")
show("Antenna ratio", antenna)
print("Wafer and polarity")
show("Lambda for argon", Lam)
show("Sheath-edge density", ns/1e6, "cm^-3")
show("Exponential-average potential Vstar", Vstar, "V")
show("Variance estimate of Vstar", V0-tilt**2/(8*Te), "V")
show("Wafer floating potential", Vw, "V")
show("Dividing chord x", chord*R*1e3, "mm")
show("Negative-charging area", 100*negative_area, "%")
for label, x in (("+R", 1), ("centre", 0), ("-R", -1)):
    show(f"Initial net current at {label}", local_current(x)/10, "mA/cm2")
show("Current through wafer", Ipos*1e3, "mA")
print("Gate and tunnelling")
for name in ends:
    show(f"Open-circuit gate voltage, {name} end", ends[name], "V")
    show(f"Time to half that voltage, {name} end", half_time[name]*1e6, "us")
    show(f"Gate voltage with tunnelling, {name} end", clamped[name], "V")
show("Charging time tau", tau*1e6, "us")
show("Positive gate, antenna ratio 1", single, "V")
show("Oxide field, positive end", clamped["positive"]/tox/1e8, "MV/cm")
show("Oxide current, positive end", gate_J/1e4, "A/cm2")
show("Charge injected in 10 s", gate_J*10/1e4, "C/cm2")
show("Time to inject a rough limit of 10 C/cm2", 10/(gate_J/1e4), "s")
show("Full 300 K tunnel current / closed law", thermal_ratio)
print("Other neglected effects")
show("Oxide minus gate voltage, inversion", 0.56-fermi, "V", 3)
show("Oxide minus gate voltage, accumulation", 0.56+fermi, "V", 3)
show("10% Te tilt: gate at +R", hot_plus, "V")
show("10% Te tilt: gate at -R", hot_minus, "V")
show("10% density tilt: wafer shift", Vw_dense-Vw, "V", 3)
show("Trench aspect ratio 1: electron fraction", shade, "", 3)
show("Trench floor shift, walls at same potential", -Te*np.log(shade), "V", 3)
show("50 V rf amplitude: wafer dc potential", Vdc, "V")
show("Least rf sheath barrier", rf_margin, "V", 3)
show("Rough rf displacement ripple on oxide", ripple, "V", 2)
show("Electron-pulse ripple at 13.56 MHz", pulse, "V", 2)
show("Mean-speed electron orbit at 5 mT", orbit*1e3, "mm", 3)
show("Floating sheath width at centre", sheath_width(V0-Vw)*1e3, "mm", 2)
show("Boltzmann edge-to-edge density ratio", np.exp(2*tilt/Te), "", 3)
show("Rough drop, 0.01 ohm cm, 725 um wafer", Ipos*sheet, "V", 2)
show("Same estimate for 10 ohm cm, current unreduced", Ipos*sheet*1000, "V", 2)
print("finished without a failed check")
```

Running it gives:

```
Inputs (rough typical values)
Electron temperature: 3 eV
Ion current density: 1 mA/cm2
Plasma potential at centre: 20 V
Potential tilt, centre to edge: 6 V
Wafer radius: 100 mm
Oxide thickness: 5 nm
Antenna ratio: 1000
Wafer and polarity
Lambda for argon: 4.679
Sheath-edge density: 2.319e+10 cm^-3
Exponential-average potential Vstar: 18.61 V
Variance estimate of Vstar: 18.5 V
Wafer floating potential: 4.571 V
Dividing chord x: -23.21 mm
Negative-charging area: 35.36 %
Initial net current at +R: 0.9149 mA/cm2
Initial net current at centre: 0.3713 mA/cm2
Initial net current at -R: -3.645 mA/cm2
Current through wafer: 118.1 mA
Gate and tunnelling
Open-circuit gate voltage, positive end: 7.392 V
Time to half that voltage, positive end: 3.083 us
Gate voltage with tunnelling, positive end: 6.045 V
Open-circuit gate voltage, negative end: -4.608 V
Time to half that voltage, negative end: 0.7897 us
Gate voltage with tunnelling, negative end: -4.606 V
Charging time tau: 2.072 us
Positive gate, antenna ratio 1: 4.669 V
Oxide field, positive end: 12.09 MV/cm
Oxide current, positive end: 0.3618 A/cm2
Charge injected in 10 s: 3.618 C/cm2
Time to inject a rough limit of 10 C/cm2: 27.64 s
Full 300 K tunnel current / closed law: 1.065
Other neglected effects
Oxide minus gate voltage, inversion: 0.143 V
Oxide minus gate voltage, accumulation: 0.977 V
10% Te tilt: gate at +R: 5.556 V
10% Te tilt: gate at -R: -3.636 V
10% density tilt: wafer shift: 0.133 V
Trench aspect ratio 1: electron fraction: 0.447
Trench floor shift, walls at same potential: 2.41 V
50 V rf amplitude: wafer dc potential: -38.48 V
Least rf sheath barrier: 2.48 V
Rough rf displacement ripple on oxide: 0.44 V
Electron-pulse ripple at 13.56 MHz: 0.11 V
Mean-speed electron orbit at 5 mT: 1.32 mm
Floating sheath width at centre: 0.23 mm
Boltzmann edge-to-edge density ratio: 54.6
Rough drop, 0.01 ohm cm, 725 um wafer: 0.016 V
Same estimate for 10 ohm cm, current unreduced: 16 V
finished without a failed check
```
